# Appendix: Admittance and excess capacitance of a Schottky contact with interface states

## A.1 Statement of the result

A metal contacts an n-type semiconductor through a thin layer of capacitance $C_i$. The depletion region has the differential capacitance $C_s$, and the semiconductor side of the layer carries interface states. All capacitances, conductances and currents are per unit area. Small signals vary as $e^{i\omega t}$, and the capacitance read from an admittance $Y$ is $C=\mathrm{Im}\,Y/\omega$.

For a single level that exchanges electrons with the conduction band, define

$$C_{it}^*=\frac{C_{it}}{1+i\omega\tau}.$$

Under the premises of A.2 the admittance is

$$Y=\left[G+i\omega\,(C_s+C_{it}^*)\right]\frac{C_i}{C_i+C_s+C_{it}^*},\qquad G=\frac{qJ}{kT}. \tag{1}$$

Its capacitance at low frequency is

$$C(0)=\frac{C_i(C_s+C_{it})}{C_i+C_s+C_{it}}+\frac{G\tau\,C_iC_{it}}{(C_i+C_s+C_{it})^2}. \tag{2}$$

The second term is the excess capacitance. It contains the conductance $G$ because the states change the barrier with a delay, and the current over the barrier follows that change.

For a continuum of states with density $D_{it}$ per area and energy, equation (1) holds with

$$C_{it}^*=q^2D_{it}\,\frac{\ln(1+i\omega\tau_n)}{i\omega\tau_n}. \tag{3}$$

If the density is counted per volt instead, it equals $qD_{it}$, and the prefactor is $q$ times that density. The times $\tau$ and $\tau_n$ are defined by the capture kinetics below. Two abbreviations are used throughout:

$$C_a=C_i+C_s,\qquad C_d=C_i+C_s+C_{it}.$$

## A.2 Common model

**Voltages.** The voltage $V$ is that of the metal relative to the semiconductor bulk, so forward bias is positive. The band bending $\psi$ is positive in depletion. A small change $v$ of $V$ changes $\psi$ by $-u$. Thus $u$ is the part of $v$ that falls across the depletion region, and $v-u$ is the part that falls across the layer.

**Charges.** A positive $u$ lowers the electron energy at the interface relative to the bulk. The depletion charge then changes by $-C_su$. The charge in the states changes by $-Q$, where $Q$ counts the added electrons as a positive quantity. The metal charge changes by $C_i(v-u)$. Neutrality of the whole contact requires

$$C_i(v-u)=C_su+Q. \tag{4}$$

**Current over the barrier.** Let $qV_n$ be the distance from the bulk Fermi level to the conduction band edge in the bulk. Seen from the metal, the barrier in volts is $\phi_b=\psi+V_n+V$. Thermionic emission with a constant prefactor $B$ gives

$$J=J_{sm}-J_{ms},\qquad J_{sm}=B\,e^{-q(\psi+V_n)/kT},\qquad J_{ms}=B\,e^{-q\phi_b/kT}.$$

With $\delta\psi=-u$ and $\delta\phi_b=v-u$, the linear change is

$$\delta J=\frac{q}{kT}\left[J_{sm}u+J_{ms}(v-u)\right]=\frac{qJ}{kT}\,u+\frac{qJ_{ms}}{kT}\,v.$$

The last term is a real conductance in parallel with the rest, independent of frequency, so it adds nothing to the capacitance. Since $J_{ms}/J_{sm}=e^{-qV/kT}$, it is dropped here by taking forward bias with $e^{-qV/kT}$ set to zero. What remains is $\delta J=Gu$ with $G=qJ/kT$. The current is assumed to follow $u$ without delay.

**Kinetics of a state.** A state has occupancy $f$, capture coefficient $c_n$ and emission rate $e_n$. The electron density at the interface is $n_s$. Exchange with the conduction band alone gives

$$\frac{df}{dt}=c_nn_s(1-f)-e_nf. \tag{5}$$

The electron quasi-Fermi level is assumed flat through the depletion region, and the electrons are non-degenerate. Therefore $n_s$ is multiplied by $e^{qu/kT}$ when the band bending falls by $u$. The capture time is defined as $\tau_n=1/(c_nn_s)$.

## A.3 First derivation: balance of sinusoidal amplitudes

### Response of the states

In the stationary state, equation (5) gives $e_n=c_nn_s(1-f)/f$. For small sinusoidal changes, $\delta n_s=n_s\,qu/kT$. Linearising (5) yields

$$i\omega\,\delta f=c_nn_s(1-f)\frac{qu}{kT}-(c_nn_s+e_n)\,\delta f.$$

The sum of the rates is $c_nn_s+e_n=c_nn_s/f=1/(f\tau_n)$. Solving for $\delta f$ gives

$$\delta f=\frac{qu}{kT}\,\frac{f(1-f)}{1+i\omega f\tau_n}. \tag{6}$$

For $N_t$ states per area at one energy, the added electron charge is $Q=qN_t\,\delta f=C_{it}^*u$, with

$$C_{it}=\frac{q^2N_t}{kT}f(1-f),\qquad \tau=f\tau_n.$$

### Division of the voltage

Insert $Q=C_{it}^*u$ into the neutrality condition (4):

$$C_i(v-u)=(C_s+C_{it}^*)\,u\quad\Rightarrow\quad u=\frac{C_i}{C_i+C_s+C_{it}^*}\,v. \tag{7}$$

The fraction is complex. The band bending therefore has a phase relative to the applied voltage, and this phase is passed on to the current over the barrier.

### Total current

On the semiconductor side, three currents add: the barrier current $Gu$, the current $i\omega C_su$ that moves the depletion edge, and the current $i\omega C_{it}^*u$ that fills the states. Their sum is

$$j=\left[G+i\omega(C_s+C_{it}^*)\right]u.$$

In the layer the total current is $Gu+i\omega C_i(v-u)$, which is the same quantity by (4). Substituting (7) and dividing by $v$ gives equation (1).

### Low-frequency capacitance

To first order in $\omega$, $C_{it}^*=C_{it}(1-i\omega\tau)$. The dividing fraction becomes

$$\frac{C_i}{C_d-i\omega\tau C_{it}}=\frac{C_i}{C_d}\left(1+\frac{i\omega\tau C_{it}}{C_d}\right).$$

Multiplication by $G+i\omega(C_s+C_{it})$ gives, to the same order,

$$Y=\frac{GC_i}{C_d}+i\omega\left[\frac{C_i(C_s+C_{it})}{C_d}+\frac{G\tau C_iC_{it}}{C_d^2}\right].$$

The bracket is equation (2). The excess is positive because the phase of $u$ in (7) is ahead of that of $v$: the barrier current leads the applied voltage.

### Continuum

Let $D_{it}$ and $c_n$ be independent of energy over the range in which $f(1-f)$ differs from zero. Each energy interval responds by (6), and all intervals see the same $u$. Summing them gives

$$C_{it}^*=\frac{q^2D_{it}}{kT}\int_{-\infty}^{\infty}\frac{f(1-f)}{1+i\omega f\tau_n}\,dE.$$

The stationary occupancy is the Fermi function of the semiconductor, for which $df/dE=-f(1-f)/kT$. Changing the variable from $E$ to $f$ leaves

$$C_{it}^*=q^2D_{it}\int_0^1\frac{df}{1+i\omega\tau_nf}=q^2D_{it}\,\frac{\ln(1+i\omega\tau_n)}{i\omega\tau_n},$$

which is equation (3). Equations (4) and (7) did not use the form of $C_{it}^*$, so (1) holds for the continuum.

At low frequency, $\ln(1+i\omega\tau_n)/(i\omega\tau_n)=1-i\omega\tau_n/2$ to first order. The excess capacitance of the continuum is therefore that of (2) with $C_{it}=q^2D_{it}$ and $\tau=\tau_n/2$.

## A.4 Second derivation: current after a step

### Relaxation of a state

Let the contact be stationary for $t<0$, and let the band bending fall by a small constant $u$ at $t=0$. For constant $n_s$, equation (5) has an exponential solution with the rate $c_nn_s+e_n$. Its final value is

$$f_\infty=\frac{1}{1+e_n/(c_nn_s)}.$$

Multiplying $n_s$ by $e^{qu/kT}$ changes $f_\infty$ by $f(1-f)\,qu/kT$ to first order. To this order the rate keeps its old value $1/(f\tau_n)$. The states at one energy thus take up the charge

$$Q(t)=C_{it}u\left(1-e^{-t/\tau}\right),\qquad C_{it}=\frac{q^2N_t}{kT}f(1-f),\qquad \tau=f\tau_n. \tag{8}$$

For a varying $u(t)$, linear superposition of such steps gives

$$Q(t)=\frac{C_{it}}{\tau}\int_0^te^{-(t-t')/\tau}u(t')\,dt'.$$

Differentiation turns this into

$$\tau\frac{dQ}{dt}=C_{it}u-Q,\qquad Q(0)=0. \tag{9}$$

### Band bending after a voltage step

Now apply a voltage step of height $v_1$ at $t=0$. Neutrality (4) gives $Q=C_iv_1-C_au$. Inserting this in (9) yields

$$\tau C_a\frac{du}{dt}=C_iv_1-C_du.$$

At the first instant $Q=0$, so $u(0)=C_iv_1/C_a$. The solution is

$$u(t)=\frac{C_i}{C_d}v_1+\frac{C_iC_{it}}{C_aC_d}v_1e^{-t/\theta},\qquad \theta=\tau\frac{C_a}{C_d}. \tag{10}$$

The band bending first changes by more than its final amount. As the states fill, they push the barrier back up, and the current over it decays with the time $\theta$. Since $C_a<C_d$, this time is shorter than $\tau$.

### Admittance from the transient

The current through the layer is $j(t)=Gu+dq_m/dt$, with the metal charge $q_m=C_i(v_1-u)$ for $t>0$ and zero before. The jump of $q_m$ at $t=0$ belongs to the current. For a linear system whose properties do not change with time, the Laplace transform $\hat\jmath(s)$ of the step current gives the admittance as

$$Y(s)=\frac{s\,\hat\jmath(s)}{v_1},$$

and $s=i\omega$ is reached from positive real part. The transform of $dq_m/dt$, jump included, is $s\,\hat q_m$. Transforming (10) term by term gives

$$Y(s)=\frac{GC_i}{C_d}\left[1+\frac{C_{it}}{C_a}\frac{s\theta}{1+s\theta}\right]+sC_i\left[1-\frac{C_i}{C_d}-\frac{C_iC_{it}}{C_aC_d}\frac{s\theta}{1+s\theta}\right]. \tag{11}$$

To compare with (1), write its dividing fraction at $i\omega=s$ in terms of $\theta$:

$$\frac{C_i}{C_a+C_{it}/(1+s\tau)}=\frac{C_i}{C_d}\,\frac{1+s\tau}{1+s\theta}=\frac{C_i}{C_d}\left[1+\frac{C_{it}}{C_a}\frac{s\theta}{1+s\theta}\right].$$

The last step uses $\tau-\theta=\theta C_{it}/C_a$. Call this fraction $\eta$. Equation (11) then reads $Y=G\eta+sC_i(1-\eta)$. Since $C_i(1-\eta)=(C_s+C_{it}^*)\eta$, this is equation (1).

Separating (11) at $s=i\omega$ into real and imaginary parts gives the capacitance at any frequency for a single level:

$$C(\omega)=\frac{C_iC_s}{C_a}+\frac{1}{1+\omega^2\theta^2}\left[\frac{C_i^2C_{it}}{C_aC_d}+\frac{G\tau C_iC_{it}}{C_d^2}\right]. \tag{12}$$

The first term is the series capacitance of layer and depletion region. The bracket holds the charge stored with the help of the states and the excess from the delayed barrier. Both disappear with the same time constant $\theta$.

### Excess capacitance as an area

Let $j_\infty=GC_iv_1/C_d$ be the final current. Splitting it off from the transform and expanding in $s$ gives

$$Y(s)=\frac{1}{v_1}\left[j_\infty+s\int_0^\infty(j-j_\infty)\,dt+\dots\right],$$

with the jump at $t=0$ included in the integral. The low-frequency capacitance is thus the area under the transient divided by $v_1$. The area has two parts. The metal charge contributes its final value,

$$C_i\left(v_1-\frac{C_iv_1}{C_d}\right)=\frac{C_i(C_s+C_{it})}{C_d}v_1.$$

The decaying part of the barrier current contributes

$$G\,\frac{C_iC_{it}}{C_aC_d}v_1\,\theta=\frac{G\tau C_iC_{it}}{C_d^2}v_1.$$

Their sum divided by $v_1$ is equation (2). The second charge passes over the barrier and is not stored in the contact, yet it enters the measured capacitance.

### Continuum

For a continuum it is convenient to prescribe the band bending. Let $u$ be a step of height $u_1$. The voltage $v(t)$ that produces it follows from (4), and the admittance is the ratio of the transforms of current and voltage.

By (8), states of occupancy $f$ charge with the time $f\tau_n$. With $D_{it}$ and $c_n$ independent of energy, equal intervals of $f$ carry equal shares of the final charge $q^2D_{it}u_1$. The charging current is

$$\frac{dQ}{dt}=q^2D_{it}u_1\int_0^1\frac{e^{-t/(f\tau_n)}}{f\tau_n}\,df=\frac{q^2D_{it}u_1}{\tau_n}E_1\!\left(\frac{t}{\tau_n}\right),\qquad E_1(x)=\int_1^\infty\frac{e^{-xy}}{y}\,dy,$$

where $y=1/f$ was substituted. The transform of $E_1$ follows by exchanging the order of integration:

$$\int_0^\infty e^{-px}E_1(x)\,dx=\int_1^\infty\frac{dy}{y(y+p)}=\frac{\ln(1+p)}{p}.$$

With $p=s\tau_n$, the transform of the charging current is $C_{it}^*(s)\,u_1$, where

$$C_{it}^*(s)=q^2D_{it}\,\frac{\ln(1+s\tau_n)}{s\tau_n}.$$

This is equation (3) at $s=i\omega$. The current and voltage transforms are

$$\hat\jmath=\frac{u_1}{s}\left[G+s(C_s+C_{it}^*)\right],\qquad \hat v=\frac{u_1}{s}\left[1+\frac{C_s+C_{it}^*}{C_i}\right].$$

Their ratio is equation (1). The mean delay of the charging is $\int_0^1f\tau_n\,df=\tau_n/2$, the time that replaces $\tau$ in the excess capacitance.

## A.5 A nearly state-free NiSi$_2$/n-Si reference

The formulas are now evaluated for a model NiSi$_2$/n-Si contact at 300 K. The static dielectric constant of Si is 11.7 (300 K, compiled value listed by the Ioffe Institute). All other parameters are assumed: a donor density $N_D$ of 10¹⁶ cm$^{-3}$, a band bending under forward bias of 0.3 V, a layer of thickness 0.5 nm and relative permittivity 4, a mean electron speed $\bar v$ of 2 × 10⁷ cm/s, and a capture cross-section $\sigma$ of 10⁻¹⁴ cm$^2$. The results belong to this model.

For uniform, fully ionised donors and an abrupt depletion edge, the depletion charge is $\sqrt{2q\varepsilon_sN_D\psi}$, with $\varepsilon_s$ the permittivity of Si. Its derivative is

$$C_s=\sqrt{\frac{q\varepsilon_sN_D}{2\psi}}.$$

This gives $C_s$ = 5.26 × 10⁻⁸ F/cm$^2$, and the layer has $C_i$ = 7.08 × 10⁻⁶ F/cm$^2$.

Let every electron that reaches the interface cross it, and let none return. With the flux of an isotropic gas, $J=qn_s\bar v/4$, where $n_s=N_De^{-q\psi/kT}$. With $c_n=\sigma\bar v$, the capture time is $\tau_n=1/(\sigma\bar vn_s)$. The product that governs the excess is then

$$G\tau_n=\frac{q^2}{4\sigma kT}. \tag{13}$$

The density $n_s$ has cancelled. At fixed $\sigma$, $T$ and $D_{it}$, the bias thus enters the low-frequency excess through $C_s$ alone.

The model has $J$ = 0.0731 A/cm$^2$, $G$ = 2.83 S/cm$^2$ and $\tau_n$ = 54.8 µs. The table compares three assumed densities of a continuum, the lowest standing for the nearly state-free reference. The excess is $C_{ex}=G(\tau_n/2)C_iC_{it}/C_d^2$. The last column is the ratio of the capacitances from (1) and (3) at 100 Hz and 1 MHz.

| $D_{it}$ (eV$^{-1}$ cm$^{-2}$) | $C_{it}$ (F/cm$^2$) | $C_{ex}$ (F/cm$^2$) | $C_{ex}/C_s$ | Capacitance ratio |
|---|---|---|---|---|
| 10⁹ | 1.60 × 10⁻¹⁰ | 1.73 × 10⁻⁹ | 0.0328 | 1.04 |
| 10¹⁰ | 1.60 × 10⁻⁹ | 1.73 × 10⁻⁸ | 0.328 | 1.36 |
| 10¹¹ | 1.60 × 10⁻⁸ | 1.72 × 10⁻⁷ | 3.27 | 4.58 |

At the lowest density the excess is less than a twentieth of $C_s$. At the highest it exceeds $C_s$, although $C_{it}$ itself is smaller than $C_s$. The current over the barrier thus amplifies the effect of the states. At the higher frequency the capacitance for all three densities lies within one percent of $C_iC_s/(C_i+C_s)$, the value without states.

## A.6 What each route assumes

**Both routes** assume the following:

- The layer and the depletion region respond without delay, with the constant small-signal capacitances $C_i$ and $C_s$.
- The current is thermionic, its prefactor does not depend on bias, and the flux from the metal is dropped.
- The electron quasi-Fermi level is flat up to the interface, and the electrons there are non-degenerate.
- The states exchange electrons with the conduction band alone. Exchange with the metal and with the valence band is excluded.
- For the continuum, $D_{it}$ and $c_n$ do not depend on energy where the occupancy changes.

**The first route** assumes a sinusoidal steady state of small amplitude. It linearises the rate equation at fixed frequency and makes no statement about how the steady state was reached. Its logarithm comes from an integral over the occupancies of complex responses.

**The second route** assumes a contact that is stationary before the step, a step small enough for linear response, and properties that do not change with time. It obtains the admittance by superposition and transformation. The low-frequency capacitance requires that the transient enclose a finite area, which the exponential in (10) ensures. Its logarithm comes from a distribution of real decay times.

The agreement of the routes checks the algebra that leads from the common premises to equations (1) to (3). It does not check those premises.